Appendix: Bound surface waves on a grooved perfect conductor

Conventions. Fields vary as exp(−iωt), k₀ = ω/c, and Z₀ = √(μ₀/ε₀). A perfect conductor has its surface at z = 0, with vacuum above. Grooves of width a, depth h and period P are cut into it. They run along y, repeat along x and are filled with a lossless, nonmagnetic dielectric of refractive index n. The wave is transverse magnetic (TM), with components H_y, E_x and E_z, and does not depend on y. The abbreviations are α = a/P and θ = n k₀ h.

Problem 1. Field in one groove

Find the field that is uniform across the groove width and satisfies the boundary condition at the groove bottom.

Solution. Since H_y does not depend on x inside the groove, E_z = 0 there, as the conducting side walls require. The wave equation reduces to ∂²H_y/∂z² = −n²k₀²H_y. The x component of Ampère's law gives

E_x = (Z₀ / (i k₀ n²)) ∂H_y/∂z.

At the bottom, z = −h, the tangential field E_x must vanish, so

H_y = C cos[n k₀ (z + h)],
E_x = i Z₀ (C/n) sin[n k₀ (z + h)].

The other TM modes of the groove vary as cos[jπ(x + a/2)/a] with j = 1, 2, … They are evanescent along z if n k₀ a < π. Single-mode matching keeps the uniform mode j = 0 and drops the others.

Problem 2. Matching at the groove mouths

Join the groove field to a surface wave with Bloch wavenumber k > k₀, where k and all k_m below satisfy |k_m| > k₀.

Solution. By Bloch's theorem the field above the surface is

H_y = Σ_m B_m exp(i k_m x − κ_m z), with k_m = k + 2πm/P and κ_m = √(k_m² − k₀²),

where m runs over all integers. Ampère's law with n = 1 gives each order the electric field E_x = i Z₀ (κ_m/k₀) B_m exp(i k_m x − κ_m z).

At z = 0, E_x equals the groove field over the mouth and vanishes on the metal. Projecting on exp(i k_m x) over one period gives

(κ_m/k₀) B_m = (α/n) C s_m sin θ,
s_m = (1/a) ∫ exp(−i k_m x) dx = sin(k_m a/2)/(k_m a/2),

with the integral taken from −a/2 to a/2. The magnetic field has to be continuous over the mouth alone, because the metal carries a surface current. Averaging H_y over the mouth gives

C cos θ = Σ_m B_m s_m.

Eliminating B_m and C leaves the condition

1 = (α/n) tan θ · Σ_m s_m² k₀/κ_m.   (A)

Problem 3. The limit of a short period

Reduce condition (A) for P → 0 at fixed α, h, k and k₀, and find the first correction in P.

Solution. Write κ = κ₀ for the order m = 0, and multiply (A) by κ/k₀:

κ/k₀ = (α/n) tan θ · [s₀² + Σ_{m≠0} s_m² κ/κ_m].

As P → 0, s₀² = 1 − (ka)²/12 + … tends to 1. For m ≠ 0, κ_m approaches 2π|m|/P and s_m approaches sin(πmα)/(πmα). The orders m and −m contribute equally at this level, so the bracket becomes

1 + κPG/π, with G = Σ_{m≥1} [sin(πmα)/(πmα)]²/m.

The terms of G are at most 1/(π²α²m³), so G is finite and the correction vanishes with P. The limit is

√(k² − k₀²)/k₀ = (a/(nP)) tan(n k₀ h).   (B)

For empty grooves, n = 1, this reads √(k² − k₀²)/k₀ = (a/P) tan(k₀ h). The premises are the single groove mode, kP ≪ 1 and k₀P ≪ 1.

Problem 4. Shape of the lowest branch

Show that (B) describes a bound wave for 0 < θ < π/2. Find its two ends, and show how the filling changes the binding.

Solution. On this interval tan θ > 0, so κ > 0 and the field decays away from the surface. Hence k > k₀, and the branch lies beyond the light line.

With r = κ/k₀, equation (B) gives k = k₀√(1 + r²). Since r grows with k₀, dk/dk₀ > 1, and the group velocity dω/dk is positive and smaller than c.

At low frequency tan θ → θ, so

κ → (ah/P) k₀².

The index has cancelled: in leading order the filling does not affect the binding.

At the upper end θ → π/2, tan θ diverges, and k grows without bound at

ω_s = πc/(2nh).

This asymptote is fixed by the depth and the index, with no material resonance involved. It belongs to the limit P → 0; at a fixed period, (B) may be used on the part of the branch where kP ≪ 1.

To compare fillings at one frequency, write (B) as κ/k₀ = α k₀h · (tan θ)/θ. The derivative of (tan θ)/θ is (θ − sin θ cos θ)/(θ² cos²θ). It is positive because sin 2θ < 2θ. A larger n therefore binds the wave more tightly at every frequency below the asymptote of the filled grooves.

Problem 5. The equivalent layer

Replace the grooved region by a homogeneous anisotropic layer of thickness h on a flat perfect conductor, and recover (B).

Solution. Let the groove field E_g along x depend on y and z, to obtain both in-plane permeabilities. Maxwell's equations in the groove are

∂E_g/∂z = iωμ₀H_y,
−∂E_g/∂y = iωμ₀H_z,
∂H_z/∂y − ∂H_y/∂z = −iωε₀n²E_g.

The layer's electric field is the average over one period, E_x = αE_g, since the field vanishes in the metal. Its magnetic field is taken as that in the groove, because H_y is what continues across the mouth. Inserting E_g = E_x/α gives the equations of a medium with

ε_x = n²P/a, μ_y = μ_z = a/P.

E_y and E_z vanish although H_y and H_z may vary from groove to groove, which requires ε_y = ε_z = ∞. The component μ_x does not enter, as H_x = 0.

For a TM wave varying as exp(ikx) with wavenumber q along z, Maxwell's equations in the layer give

q²/ε_x + k²/ε_z = μ_y k₀².

With ε_z → ∞ this becomes q = k₀√(ε_x μ_y) = n k₀ for every k. The layer field is H_y = C cos[q(z + h)], with E_x = i Z₀ (q/(k₀ε_x)) C sin[q(z + h)]. Continuity of H_y and E_x at z = 0 yields

κ/k₀ = (q/(k₀ε_x)) tan(qh) = (a/(nP)) tan(n k₀ h),

which is (B). For empty grooves the parameters are ε_x = P/a and μ_y = μ_z = a/P.

Problem 6. Grooves filled with silica

A metal plate, modelled as a perfect conductor, has grooves with a = 4 µm, P = 10 µm and h = 40 µm. The silica filling is modelled as a lossless dielectric with an assumed relative permittivity n² = 4.0. Find the asymptote, and the surface wave at a frequency of 0.75 THz. Compare it with empty grooves, and test the short-period limit.

Solution. The asymptotic frequency is

f_s = ω_s/(2π) = c/(4nh) = 0.937 THz,

against 1.87 THz for empty grooves. The equivalent layer has ε_x = 10.0 and μ_y = μ_z = 0.400.

At the operating frequency θ = 1.26 rad, which is below π/2, so the wave lies on the lowest branch. Equation (B) gives

κ/k₀ = (a/(nP)) tan θ = 0.617,
k/k₀ = √(1 + (κ/k₀)²) = 1.18.

The results for the model are:

Quantity | silica filling | empty grooves
κ/k₀ | 0.617 | 0.291
Decay length of the field, 1/κ (µm) | 103 | 219
Surface wavelength, 2π/k (µm) | 340 | 384

The filling shortens the decay length, as Problem 4 requires.

The premises can be checked with the same numbers. The ratio of period to vacuum wavelength is P/λ = 0.0250, and kP = 0.185. The product n k₀ a = 0.126 is below π, so the dropped groove modes are evanescent.

The effect of the finite period within the single-mode treatment follows from Problem 3. With G summed to m = 20, the correction κPG/π raises κ by 1.9 %. Solving condition (A) numerically with the orders |m| ≤ 20 gives κ/k₀ = 0.629, which is 1.9 % above the value from (B).